# Winding and Signed Crossings of Hybrid Wannier Centres Equal the Chern Number

Before the $N$ occupied bands of a two-dimensional insulator are replaced by $N$ Wannier functions per cell that decay faster than any power of the distance, an obstruction must be checked: a nonzero Chern number $C$ forbids such functions. The obstruction is absent for an enlarged set of bands that is again separated by a gap from the rest and has total Chern number zero, and it can be avoided by using functions localized in one direction only. Those hybrid functions themselves reveal $C$: their centres are plotted against the transverse momentum, a horizontal line is drawn, and its crossings are counted with sign. Two derivations below show that this count is $C$ for every choice of line.

## Setting and conventions

The electrons are independent or treated in a mean field. The basis has finitely many orbitals per cell, at positions $\tau_{\alpha j}$ in units of the lattice vectors. The reduced momenta $k_1,k_2$ have period $2\pi$. A gap separates the $N$ occupied bands from the empty ones at every $\mathbf k$, and the occupied projector $P(\mathbf k)$ is smooth. With cell-periodic Bloch vectors,

$$P(\mathbf k+2\pi\mathbf e_j)=V_jP(\mathbf k)V_j^\dagger,\qquad (V_j)_{\alpha\beta}=\delta_{\alpha\beta}e^{-2\pi i\tau_{\alpha j}} .$$

The diagonal matrices $V_1,V_2$ commute. Let the columns of $U$ be an orthonormal occupied frame, so that $P=UU^\dagger$ and $U^\dagger U=1$. Define

$$A_j=iU^\dagger\partial_jU,\qquad \mathrm{Tr}F=\partial_1\mathrm{Tr}A_2-\partial_2\mathrm{Tr}A_1,\qquad C=\frac1{2\pi}\int_0^{2\pi}\!\!\int_0^{2\pi}\mathrm{Tr}F\,dk_1dk_2 .$$

The trace of $F$ does not depend on the frame. To see this, put $Q=1-P$ and differentiate $P^2=P$. This gives $P(\partial_jP)P=0$, while $P(\partial_1P)Q=U(\partial_1U^\dagger)Q$ and $Q(\partial_2P)P=Q(\partial_2U)U^\dagger$. Therefore

$$\mathrm{Tr}\,P\,\partial_1P\,\partial_2P=\mathrm{Tr}\,\partial_1U^\dagger(1-UU^\dagger)\partial_2U=\mathrm{Tr}\,\partial_1U^\dagger\partial_2U-\mathrm{Tr}A_1A_2,$$

because $(\partial_1U^\dagger)U=iA_1$ and $U^\dagger\partial_2U=-iA_2$. On subtracting the expression with 1 and 2 exchanged, the terms in $A_1A_2$ cancel under the trace. What remains, multiplied by $i$, is the definition of $\mathrm{Tr}F$, since the mixed second derivatives cancel there:

$$\mathrm{Tr}F=i\,\mathrm{Tr}\,P[\partial_1P,\partial_2P]. \tag{1}$$

The obstruction to localized functions follows at once. Wannier functions that decay faster than any power give, by Fourier summation, a smooth frame with $U(\mathbf k+2\pi\mathbf e_j)=V_jU(\mathbf k)$. Then $\mathrm{Tr}A_1$ and $\mathrm{Tr}A_2$ are periodic, their derivatives integrate to zero, and $C=0$. The converse, that $C=0$ suffices for such functions to exist, is not proved here; the count below detects the obstruction only.

## The centres

Fix $k_1$ and transport a frame along $k_2$ by

$$\partial_2U=(\partial_2P)U. \tag{2}$$

The frame stays occupied. With $Z=QU$,

$$\partial_2Z=-(\partial_2P)U+Q(\partial_2P)U=-P(\partial_2P)U=-P(\partial_2P)Z,$$

where the last equality uses $P(\partial_2P)P=0$. Since $Z$ vanishes initially, it stays zero. It follows that $P\partial_2U=P(\partial_2P)PU=0$, so $A_2=0$ and the frame stays orthonormal. At the end of the loop it spans the same space as $V_2U(k_1,0)$, so

$$U(k_1,2\pi)=V_2U(k_1,0)W(k_1), \tag{3}$$

with a unitary $N\times N$ matrix $W$, the Wilson loop. Write its eigenvalues as $e^{2\pi iy_n}$, with orthonormal eigenvectors $c_n$.

The numbers $y_n$ are positions. At fixed $k_1$ the crystal is a chain along direction 2, with position operator $\hat y$ (cell number plus $\tau_{\alpha2}$) and occupied projector $\mathcal P(k_1)$. The vector $\varphi_n(k_2)=e^{-ik_2y_n}U(k_1,k_2)c_n$ obeys $\varphi_n(2\pi)=V_2\varphi_n(0)$, so $e^{ik_2\hat y}\varphi_n(k_2)$ is periodic in $k_2$. For integer $l$ define

$$|w_{nl}\rangle=\frac1{2\pi}\int_0^{2\pi}dk_2\,e^{ik_2\hat y}e^{-ik_2l}\varphi_n(k_2).$$

Acting with $\hat y$ is the same as applying $-i\partial_2$ to $e^{ik_2\hat y}$. Integration by parts, whose boundary terms cancel by periodicity, moves it to $i\partial_2$ acting on $f=e^{-ik_2(l+y_n)}Uc_n$:

$$i\partial_2f=(l+y_n)f+ie^{-ik_2(l+y_n)}(\partial_2U)c_n .$$

Projection removes the last term, because $P\partial_2U=0$. Hence

$$\mathcal P\hat y\mathcal P|w_{nl}\rangle=(y_n+l)|w_{nl}\rangle. \tag{4}$$

The hybrid Wannier centres are the eigenvalues of the projected position, and they form a ladder with $N$ rungs per cell.

As $k_1$ varies, the eigenvalues of $W$ move continuously on the unit circle. They can be lifted to continuous real branches with $y_1\le\dots\le y_N\le y_1+1$, because eigenvalues that meet may be relabelled so that their order is kept. Put $Y=\sum_{n=1}^Ny_n$. The statement to be proved is

$$Y(2\pi)-Y(0)=C=n_\uparrow(\eta)-n_\downarrow(\eta), \tag{5}$$

where $n_\uparrow$ and $n_\downarrow$ count upward and downward crossings of the lines $y=\eta+\text{integer}$ as $k_1$ runs from $0$ to $2\pi$. A point lying on a line counts as above it.

## First derivation: transport in momentum space

Choose $U(k_1,0)$ smooth for $0\le k_1\le2\pi$, for example by transport along $k_1$, and extend it by equation (2). Solutions of a linear differential equation depend smoothly on smooth data, so $U$ is smooth on the whole cut-open zone. It need not be periodic.

In this frame $A_2=0$, so $\mathrm{Tr}F=-\partial_2\mathrm{Tr}A_1$ and

$$\int_0^{2\pi}\mathrm{Tr}F\,dk_2=\mathrm{Tr}A_1(k_1,0)-\mathrm{Tr}A_1(k_1,2\pi).$$

Equation (3) connects the two ends. With $U_0=U(k_1,0)$,

$$A_1(k_1,2\pi)=iW^\dagger U_0^\dagger V_2^\dagger\left(V_2\,\partial_1U_0\,W+V_2U_0\,\partial_1W\right)=W^\dagger A_1(k_1,0)W+iW^\dagger\partial_1W .$$

The trace of the first term is $\mathrm{Tr}A_1(k_1,0)$ and cancels. Since $\det W=e^{2\pi iY}$,

$$\int_0^{2\pi}\mathrm{Tr}F\,dk_2=-i\,\mathrm{Tr}\,W^\dagger\partial_1W=-i\,\partial_1\ln\det W=2\pi\frac{dY}{dk_1}.$$

This is a local law:

$$\frac{dY}{dk_1}=\frac1{2\pi}\int_0^{2\pi}\mathrm{Tr}F(k_1,k_2)\,dk_2. \tag{6}$$

Integration over $k_1$ gives $Y(2\pi)-Y(0)=C$. The sign belongs to centres along direction 2 followed in $k_1$. Exchanging the two directions reverses the sign of $F$, so centres along direction 1 followed in $k_2$ wind by $-C$.

The two ends of the $k_1$ interval are physically the same. The frame at $k_1=2\pi$, $k_2=0$ spans the space of $V_1U(0,0)$, so it equals $V_1U(0,0)G$ with a unitary $G$. Equation (2) carries this relation unchanged to every $k_2$. Since $V_1$ and $V_2$ commute,

$$W(2\pi)=G^\dagger U(0,0)^\dagger V_1^\dagger V_2^\dagger V_1U(0,2\pi)G=G^\dagger W(0)G .$$

The centres therefore return as a set modulo 1. In particular $\det W(2\pi)=\det W(0)$, so $C$ is an integer.

For the crossings, let $\lfloor x\rfloor$ be the largest integer not above $x$, let $\{x\}=x-\lfloor x\rfloor$, and define

$$M_\eta(k_1)=\sum_{n=1}^N\lfloor y_n-\eta\rfloor=Y-N\eta-\sum_{n=1}^N\{y_n-\eta\}.$$

Each upward crossing raises $M_\eta$ by one and each downward crossing lowers it by one. The fractional parts depend only on the set of centres modulo 1, so their sum is the same at both ends. Thus

$$n_\uparrow-n_\downarrow=M_\eta(2\pi)-M_\eta(0)=Y(2\pi)-Y(0)=C .$$

No condition was placed on $\eta$. If a branch touches the line from below and retreats, the convention in (5) counts one upward and one downward crossing. If a branch crosses infinitely often, the separate counts lose their meaning, but the net change of $M_\eta$ is still $C$. The constant $\eta$ may also be replaced by a continuous curve $\eta(k_1)$ with equal values at $0$ and $2\pi$, since the terms in $\eta$ again cancel between the ends.

## Second derivation: projected position in real space

This route differentiates the eigenvalue equation (4) and needs neither a connection nor a frame that is smooth over the zone. Assume that the centres are distinct modulo 1 except at finitely many $k_1$. Away from those points $|w_n\rangle=|w_{n0}\rangle$ can be chosen to vary smoothly with $k_1$. It decays along the chain faster than any power, because its Fourier transform is smooth and periodic, so the matrix elements of $\hat y$ below are finite.

Let a prime denote $\partial_1$ and let $\mathcal Q=1-\mathcal P$. Since $|w_n\rangle$ is a normalized eigenvector of $\mathcal P\hat y\mathcal P$, the derivatives of the vector itself contribute $y_n\,\partial_1\langle w_n|w_n\rangle=0$. With $\mathcal P|w_n\rangle=|w_n\rangle$,

$$\frac{dy_n}{dk_1}=\langle w_n|\mathcal P'\hat y\mathcal P+\mathcal P\hat y\mathcal P'|w_n\rangle=2\,\mathrm{Re}\langle w_n|\mathcal P'\hat y|w_n\rangle .$$

From $\mathcal P\mathcal P'\mathcal P=0$ we have $\langle w_n|\mathcal P'=\langle w_n|\mathcal P'\mathcal Q$, and from $\mathcal Q\mathcal P=0$ we have $\mathcal Q\hat y\mathcal P=\mathcal Q[\hat y,\mathcal P]\mathcal P$. Hence

$$\frac{dy_n}{dk_1}=2\,\mathrm{Re}\langle w_n|\mathcal P'\mathcal Q[\hat y,\mathcal P]|w_n\rangle. \tag{7}$$

The position now appears in a commutator, which is invariant under translation by a cell. Occupied states in cell-periodic form obey

$$P_{\alpha\beta}(k_2)=\sum_{R'}e^{-ik_2(y_{R\alpha}-y_{R'\beta})}\mathcal P_{R\alpha,R'\beta}.$$

Differentiation multiplies each element by $-i(y_{R\alpha}-y_{R'\beta})$, so $[\hat y,\mathcal P]$ is represented at $k_2$ by $i\partial_2P$.

For any translation-invariant $X$, represented by $X(k_2)$, Parseval's theorem gives $\langle w_n|X|w_n\rangle=(2\pi)^{-1}\int\varphi_n^\dagger X(k_2)\varphi_n\,dk_2$. At each $k_2$ the vectors $\varphi_n$ form an orthonormal occupied basis, so the sum over $n$ becomes a trace with $P$. In (7) the factor $Q$ can then be dropped, because $P(\partial_1P)Q=P\,\partial_1P$:

$$\sum_{n=1}^N\frac{dy_n}{dk_1}=\frac1{2\pi}\int_0^{2\pi}2\,\mathrm{Re}\left[i\,\mathrm{Tr}\,P\,\partial_1P\,\partial_2P\right]dk_2 .$$

Twice the real part is the expression plus its complex conjugate, and the conjugate is $-i\,\mathrm{Tr}\,P\,\partial_2P\,\partial_1P$. By (1) the integrand is $\mathrm{Tr}F$, and the local law (6) is recovered. The excluded points do no harm, since $Y$ is continuous there and the right-hand side is bounded.

The crossings can be read from the whole ladder. Extend the ordered branches by $y_{j+N}=y_j+1$ to all integers $j$. The operator $\mathcal P(2\pi)$ equals $V_1\mathcal P(0)V_1^\dagger$, and $V_1$ commutes with $\hat y$, so the ladder has the same rungs at both ends. Order is preserved, so a single integer $s$ satisfies

$$y_j(2\pi)=y_{j+s}(0)\quad\text{for all }j. \tag{8}$$

Shifting the labels of $N$ consecutive rungs by one replaces the lowest, $y_j$, by $y_j+1$ and raises their sum by 1. A shift by $s$ raises it by $s$, also when $s$ is negative. Thus $Y(2\pi)-Y(0)=s$, and (6) gives $s=C$.

Now draw one line at height $\eta$ on the unfolded axis. If $J$ is the lowest label with $y_J(0)\ge\eta$, equation (8) makes $J-s$ the lowest such label at the end. The net number of rungs that have moved from below the line to above it is $s=C$. Counting the infinite ladder at one line is the same as counting $N$ branches at all lines $\eta+\text{integer}$, which completes (5).

## A model with exchanging branches

Take two layers with two orbitals each, all placed at the cell origin. With Pauli matrices $\sigma_i$ and energies in the unit of the model,

$$h_m(q,k_2)=\sin q\,\sigma_x+\sin k_2\,\sigma_y+(m+\cos q+\cos k_2)\sigma_z .$$

The first layer has $q=2k_1$ and $m=-1$, the second $q=k_1$ and $m=1$. The off-diagonal block $0.3(\sigma_0+\sigma_x)$ couples them, and two bands are filled.

The energies of a separate layer are $\pm|d|$, where for $m=\mp1$

$$|d|^2=1+2(1\mp\cos q)(1\mp\cos k_2)\ge1 .$$

The coupling has norm $0.6$, so it leaves a gap of at least $2(1-0.6)=0.8$ while it is switched on. An integer that varies continuously cannot change, so $C$ is the sum of the layer values. A layer with $m=3$ contributes zero: its $\sigma_z$ coefficient is at least 1, and the other two terms can be shrunk to zero without closing the gap. Replacing one layer at a time by such a layer therefore isolates the other. Integrating the curvature, computed as a sum over states on a $160\times160$ momentum grid, gives $2$ for the first layer and $-1$ for the second. The full model gives $1.000000$, in agreement with $2-1=1$.

The centres come from Wilson loops of 160 points at 241 values of $k_1$, both ends included. Neighbouring frames are joined by the unitary part of their overlap matrix. The finite loop step can change the last digit shown by one: the entry $0.0891$ converges to $0.0892$. Positions are in cells:

| $k_1/2\pi$ | $y_1$ | $y_2$ | $Y-Y(0)$ |
|---|---|---|---|
| 0 | 0.0026 | 0.4974 | 0 |
| 0.25 | 0.0018 | 0.9095 | 0.4113 |
| 0.50 | 0.3563 | 0.6437 | 0.5000 |
| 0.75 | 0.0891 | 0.9995 | 0.5887 |
| 1 | 0.4974 | 1.0026 | 1.0000 |

The lower branch advances by $0.4948$ and the upper by $0.5052$, and the sum is $1.0000$. Neither branch closes on itself: $y_1$ ends where $y_2$ began, and $y_2$ ends one cell above the start of $y_1$. This is (8) with $s=1$. The net winding is an integer although the single advances are not.

The local law can be seen at single momenta. At $k_1=0.3$ the central difference of $Y$, from loops of 400 points, and the line integral of the curvature both give $0.5372$ cells per radian. At $k_1=2.5$ both give $-0.0174$. The total centre therefore moves backwards in part of the zone.

The line $\eta=0.2175$ is crossed upward at $k_1/2\pi=0.453$, downward at $0.601$ and upward at $0.941$, so the count is $2-1=1$. The line $\eta=0.5025$ is crossed once, upward, at $0.001$. With $m=3$ in both layers $C=0$. Among 200 evenly spaced lines, some are then not crossed at all and others are crossed six times, so the unsigned count depends on the line. It also does not determine $C$: three crossings occur above with $C=1$, while with $m=1$ in both layers every sampled line is crossed three times and $C=-3$.

## What each derivation assumes

Both derivations need the gap at every $\mathbf k$. If it closes, $P$ need not be smooth; the centres may then jump and $C$ may be undefined. Both also use the commuting $V_j$ to identify the ends of the $k_1$ interval. Displacing the orbitals along direction 2 moves the centres. A displacement along direction 1 leaves them unchanged, because it conjugates $P$ by a diagonal matrix that is independent of $k_2$ and commutes with $V_2$. Either displacement changes $P$ smoothly and keeps the gap, so the integer $C$ stays the same.

The first derivation needs a smooth frame on the cut-open zone, which transport supplies. It allows degenerate centres throughout, because only $\det W$ enters the local law. The traced law (6) says nothing about a single branch, but the relation between the two ends does. For a nondegenerate centre, take its diagonal element in $c_n$ instead of the trace. The terms in $A_1(k_1,0)$ cancel because the eigenvalue of $W$ has modulus one, and $2\pi\,dy_n/dk_1=c_n^\dagger[A_1(k_1,0)-A_1(k_1,2\pi)]c_n$ remains.

The second derivation takes the discrete ladder from the Wilson loop and then works with localized eigenfunctions. In the form given it needs centres that are distinct except at isolated momenta. In return, (7) writes the slope of each branch as a real-space matrix element, and the position spectrum can be found without a Wilson loop. In an open ribbon of 60 cells at $k_1=1.0$, the projected position has eigenvalues near the middle with fractional parts $0.9308$ and $0.9620$. A 400-point Wilson loop gives the same four digits.

On a discrete mesh of $k_1$ a further condition enters. Between neighbouring momenta the ordered centres are joined by the label shift that gives the smallest maximum displacement. Suppose the true displacements are at most $\delta$. A wrong shift changes their sum by a nonzero integer, so the sum has magnitude at least $1-N\delta$ and some centre appears to move by at least $1/N-\delta$. The true joining is selected if this exceeds $\delta$, that is, if

$$\delta<\frac1{2N}.$$

For two bands, a mesh on which no centre moves by a quarter of a cell per step is sufficient. On a coarser mesh the signed count can return a wrong integer, and the remedy is more values of $k_1$, whichever reference line is used.
